# Signal-to-noise ratio of secondary-electron counting in a scanning electron microscope: verification in Python

```python
"""
Result under test: the secondary-electron signal of one SEM pixel has
    SNR = mean / standard deviation = sqrt(N d / (1 + d)).
N: mean number of primary electrons (Poisson arrivals).
d: mean number of secondaries per primary (independent Poisson emission).
The full count distribution is built by repeated convolution, and its
moments are compared with the closed formulas. Extensions use:
m2: mean of X(X-1) for the secondaries X of one primary,
c: collection probability, v: relative variance of a detector pulse,
r: slow relative rms fluctuation of the beam current.
"""
import numpy as np
from scipy.constants import e, m_e, epsilon_0
from scipy.integrate import quad
from scipy.stats import poisson


def poisson_pmf(mean, length=None):
    if length is None:
        length = int(mean + 12 * np.sqrt(mean) + 30)
    return poisson.pmf(np.arange(length), mean)


def compound(count_pmf, item_pmf, size=1500):
    """Distribution of a sum of a random number of independent items."""
    total = np.zeros(size)
    power = np.array([1.0])
    for probability in count_pmf:
        total[:len(power)] += probability * power
        power = np.convolve(power, item_pmf)[:size]
    assert abs(total.sum() - 1) < 1e-9
    return total


def moments(pmf):
    n = np.arange(len(pmf))
    mean = np.sum(n * pmf)
    return mean, np.sum((n - mean) ** 2 * pmf)


def snr_from_pmf(pmf):
    mean, variance = moments(pmf)
    return mean / np.sqrt(variance)


def snr_formula(N, d):
    return np.sqrt(N * d / (1 + d))


def snr_extended(N, d, m2, c=1.0, v=0.0, r=0.0):
    return (((1 + v) / (c * d) + m2 / d**2) / N + r**2) ** -0.5


def close(a, b, tolerance=1e-7):
    return abs(a - b) <= tolerance * abs(b)


# Main result, including very small mean counts.
worst = 0.0
for N_test in (0.5, 6.0, 100.0):
    for d_test in (0.1, 1.2, 4.0):
        pmf = compound(poisson_pmf(N_test), poisson_pmf(d_test))
        mean, variance = moments(pmf)
        assert close(mean, N_test * d_test)
        assert close(variance, N_test * d_test * (1 + d_test))
        ratio = snr_from_pmf(pmf) / snr_formula(N_test, d_test)
        worst = max(worst, abs(ratio - 1))
assert worst < 1e-7

# Removing one source of randomness at a time.
fixed_count = np.eye(101)[100]
assert close(snr_from_pmf(compound(fixed_count, poisson_pmf(1.2))),
             np.sqrt(100 * 1.2))
fixed_yield = np.array([0.0, 0.0, 1.0])
assert close(snr_from_pmf(compound(poisson_pmf(100.0), fixed_yield)),
             np.sqrt(100.0))

# Worked example: rough typical values for a critical-dimension SEM.
energy_eV, current_pA, dwell_ns, frames = 800.0, 10.0, 100.0, 16
pixel_nm, d = 1.0, 1.2
N_frame = current_pA * 1e-12 * dwell_ns * 1e-9 / e
N = frames * N_frame
pixel_area_cm2 = (pixel_nm * 1e-7) ** 2
dose = N * e * 1e6 / pixel_area_cm2
pmf_frame = compound(poisson_pmf(N_frame), poisson_pmf(d))
pmf_sum = compound(poisson_pmf(N), poisson_pmf(d))
mean_sum, variance_sum = moments(pmf_sum)
snr_frame, snr_sum = snr_formula(N_frame, d), snr_formula(N, d)
assert close(snr_from_pmf(pmf_frame), snr_frame)
assert close(snr_from_pmf(pmf_sum), snr_sum)

# Generating function at zero and at an interior point.
blank = np.exp(N_frame * (np.exp(-d) - 1))
assert close(pmf_frame[0], blank)
s = 0.7
assert close(np.sum(pmf_frame * s ** np.arange(len(pmf_frame))),
             np.exp(N_frame * (np.exp(d * (s - 1)) - 1)))

# Primaries needed for a chosen signal-to-noise ratio.
target = 10.0
N_needed = target**2 * (1 + d) / d
assert close(snr_from_pmf(compound(poisson_pmf(N_needed),
                                   poisson_pmf(d))), target)
dose_needed = N_needed * e * 1e6 / pixel_area_cm2

# Backscattered primaries release extra secondaries as they leave.
b, extra = 0.2, 2.5
d_absorbed = d / (1 + b * extra)
d_back = d_absorbed * (1 + extra)
m2_mix = (1 - b) * d_absorbed**2 + b * d_back**2
emission_mix = ((1 - b) * poisson_pmf(d_absorbed, 60)
                + b * poisson_pmf(d_back, 60))
mix_mean, mix_variance = moments(emission_mix)
assert close(mix_mean, d)

# Detector pulses of size 1 or 3 with equal chance.
pulse = np.array([0.0, 0.5, 0.0, 0.5])
pulse_mean, pulse_variance = moments(pulse)
v = pulse_variance / pulse_mean**2
c, r = 0.6, 0.01


def snr_explicit(emission, collection, pulse_pmf, fluctuation):
    detected = compound(emission, [1 - collection, collection], 70)
    output = compound(detected, pulse_pmf, 220)
    length = int(N + 12 * np.sqrt(N) + 40)
    arrivals = 0.5 * (poisson_pmf(N * (1 - fluctuation), length)
                      + poisson_pmf(N * (1 + fluctuation), length))
    return snr_from_pmf(compound(arrivals, output))


plain, unit_pulse = poisson_pmf(d, 60), np.array([0.0, 1.0])
cases = {
    "backscatter-broadened emission":
        ((emission_mix, 1.0, unit_pulse, 0.0), (m2_mix, 1.0, 0.0, 0.0)),
    "incomplete collection":
        ((plain, c, unit_pulse, 0.0), (d**2, c, 0.0, 0.0)),
    "detector pulse spread":
        ((plain, 1.0, pulse, 0.0), (d**2, 1.0, v, 0.0)),
    "beam-current fluctuation":
        ((plain, 1.0, unit_pulse, r), (d**2, 1.0, 0.0, r)),
    "all four effects":
        ((emission_mix, c, pulse, r), (m2_mix, c, v, r)),
}
effects = {}
for name, (explicit_args, formula_args) in cases.items():
    effects[name] = snr_explicit(*explicit_args)
    assert close(effects[name], snr_extended(N, d, *formula_args))

# Electron spacing in the final gap at the landing energy.
gap_mm = 3.0
spacing_ns = e / (current_pA * 1e-12) * 1e9
speed = np.sqrt(2 * energy_eV * e / m_e)
spacing_mm = speed * spacing_ns * 1e-9 * 1e3
electrons_in_gap = gap_mm / spacing_mm

# Voltage across the oxide if all net charge sat on its surface.
# The wafer is treated as a metal, so band bending is left out.
oxide_nm, permittivity = 1.0, 3.9
net_charge = d + b - 1
sigma = net_charge * dose * 1e-2          # uC/cm2 to C/m2
thickness = oxide_nm * 1e-9
eps = permittivity * epsilon_0
voltage = sigma * thickness / eps
field_MV_cm = voltage / thickness * 1e-8
# Independent road: charged disc and its image in the grounded wafer.
radius_nm = 500.0
ring_sum = quad(lambda x: 1 - x / np.sqrt(x**2 + 4 * oxide_nm**2),
                0, radius_nm, points=[1, 10, 50], limit=200)[0]
voltage_disc = sigma / (2 * eps) * ring_sum * 1e-9
assert close(voltage_disc, voltage, 0.005)  # finite disc: about t/R
retained_for_1V = 1 / voltage

print(f"largest relative SNR deviation in 9 tests: {worst:.1e}")
print(f"landing energy: {energy_eV:.0f} eV")
print(f"beam current: {current_pA:.0f} pA")
print(f"dwell time per frame: {dwell_ns:.0f} ns")
print(f"frames: {frames}")
print(f"pixel side: {pixel_nm:.1f} nm")
print(f"mean yield d: {d:.2f}")
print(f"mean primaries per frame: {N_frame:.3f}")
print(f"mean primaries N, all frames: {N:.2f}")
print(f"dose, all frames: {dose:.0f} uC/cm2")
print(f"mean secondaries, all frames: {mean_sum:.2f}")
print(f"emission part of variance N d: {N * d:.2f}")
print(f"arrival part of variance N d^2: {N * d**2:.2f}")
print(f"total variance from distribution: {variance_sum:.2f}")
print(f"standard deviation: {np.sqrt(variance_sum):.2f}")
print(f"SNR, one frame: {snr_frame:.3f}")
print(f"SNR, all frames: {snr_sum:.3f}")
print(f"primary shot-noise limit sqrt(N): {np.sqrt(N):.3f}")
print(f"fixed-arrival value sqrt(N d): {np.sqrt(N * d):.3f}")
print(f"blank-pixel probability, one frame: {blank:.4f}")
print(f"primaries needed for SNR {target:.0f}: {N_needed:.1f}")
print(f"dose needed for SNR {target:.0f}: {dose_needed:.0f} uC/cm2")
print(f"backscattered fraction: {b:.2f}")
print(f"extra secondaries on exit, relative: {extra:.2f}")
print(f"yield without backscattering: {d_absorbed:.3f}")
print(f"yield with backscattering: {d_back:.3f}")
print(f"m2 of the mixture: {m2_mix:.3f}; Poisson d^2: {d**2:.3f}")
print(f"emission variance/mean, mixture: {mix_variance / mix_mean:.3f}")
print(f"collection probability c: {c:.2f}")
print(f"relative pulse variance v: {v:.2f}")
print(f"current fluctuation r: {100 * r:.1f} %")
for name, value in effects.items():
    change = 100 * (value / snr_sum - 1)
    print(f"SNR, {name}: {value:.3f} ({change:+.2f} %)")
for d_other in (0.9, 1.5):
    print(f"SNR at yield {d_other:.1f}: {snr_formula(N, d_other):.3f}")
print(f"mean time between primaries: {spacing_ns:.1f} ns")
print(f"mean distance between primaries: {spacing_mm:.0f} mm")
print(f"final gap: {gap_mm:.0f} mm")
print(f"mean electrons in final gap: {electrons_in_gap:.4f}")
print(f"net positive charge per primary: {net_charge:.2f} e")
print(f"oxide thickness: {oxide_nm:.1f} nm")
print(f"oxide relative permittivity: {permittivity:.1f}")
print(f"oxide field with all net charge on surface: {field_MV_cm:.0f} MV/cm")
print(f"oxide voltage with all net charge on surface: {voltage:.0f} V")
print(f"retained fraction giving 1 V across oxide: {100 * retained_for_1V:.2f} %")
print("checks complete")
```

Output:

```
largest relative SNR deviation in 9 tests: 3.4e-14
landing energy: 800 eV
beam current: 10 pA
dwell time per frame: 100 ns
frames: 16
pixel side: 1.0 nm
mean yield d: 1.20
mean primaries per frame: 6.242
mean primaries N, all frames: 99.86
dose, all frames: 1600 uC/cm2
mean secondaries, all frames: 119.84
emission part of variance N d: 119.84
arrival part of variance N d^2: 143.80
total variance from distribution: 263.64
standard deviation: 16.24
SNR, one frame: 1.845
SNR, all frames: 7.380
primary shot-noise limit sqrt(N): 9.993
fixed-arrival value sqrt(N d): 10.947
blank-pixel probability, one frame: 0.0128
primaries needed for SNR 10: 183.3
dose needed for SNR 10: 2937 uC/cm2
backscattered fraction: 0.20
extra secondaries on exit, relative: 2.50
yield without backscattering: 0.800
yield with backscattering: 2.800
m2 of the mixture: 2.080; Poisson d^2: 1.440
emission variance/mean, mixture: 1.533
collection probability c: 0.60
relative pulse variance v: 0.25
current fluctuation r: 1.0 %
SNR, backscatter-broadened emission: 6.621 (-10.29 %)
SNR, incomplete collection: 6.466 (-12.40 %)
SNR, detector pulse spread: 6.994 (-5.24 %)
SNR, beam-current fluctuation: 7.360 (-0.27 %)
SNR, all four effects: 5.595 (-24.20 %)
SNR at yield 0.9: 6.878
SNR at yield 1.5: 7.741
mean time between primaries: 16.0 ns
mean distance between primaries: 269 mm
final gap: 3 mm
mean electrons in final gap: 0.0112
net positive charge per primary: 0.40 e
oxide thickness: 1.0 nm
oxide relative permittivity: 3.9
oxide field with all net charge on surface: 1853 MV/cm
oxide voltage with all net charge on surface: 185 V
retained fraction giving 1 V across oxide: 0.54 %
checks complete
```
